# Spin degeneracy and the charge-state crossings of a dangling bond

**Q:** I am working out the charge on silicon dangling bonds at an oxide interface. Each bond is positive when empty, neutral with one electron and negative with two. The first electron has a level at 0.30 eV above the valence band edge and the second at 0.85 eV. When the Fermi level stands at 0.30 eV, the Fermi function is one half, so half of the bonds are positive and half are neutral. The same holds at 0.85 eV for neutral and negative bonds. Is anything wrong with that?

**A:** The Fermi function gives the occupation of a single-particle state in a system of independent electrons. You are using it for the charge state of a bond, which is a different quantity. Before we count, what do you mean by the two levels?

**Q:** The energy needed to add an electron. Let the empty bond have energy zero. With one electron the energy is $E_1$, and with two it is $2E_1+U$, where $U$ is the extra cost of having both electrons on the bond. The first addition costs $E_1$ and the second costs

$$(2E_1+U)-E_1=E_1+U .$$

My numbers are $E_1=0.30$ eV and $U=0.55$ eV.

**A:** Good. These are differences of total energy between charge states, each with its atoms relaxed, and not orbital eigenvalues from a calculation. I shall measure all energies from the local valence band edge. I also assume one orbital without orbital degeneracy, no magnetic field, no interaction between bonds, and equilibrium with the bands at temperature $T$ and Fermi level $\mu$. Now list the states of one bond, not its charges.

**Q:** Empty, one electron, two electrons. That makes three.

**A:** The single electron can have spin up or spin down, so there are four: empty, up, down and doubly occupied. The doubly occupied orbital gives one state, because the two electrons must have opposite spins. In equilibrium a state with energy $E$ and $N$ electrons has a probability proportional to $\exp[-(E-\mu N)/kT]$. Define

$$x=e^{(\mu-E_1)/kT},\qquad u=e^{-U/kT}.$$

The empty state has weight 1. Each one-electron state has weight $e^{-(E_1-\mu)/kT}=x$. The doubly occupied state has weight

$$e^{-(2E_1+U-2\mu)/kT}=e^{2(\mu-E_1)/kT}\,e^{-U/kT}=x^2u .$$

Adding the two spin states, we get the populations of the charge states:

$$P_+=\frac{1}{Z},\qquad P_0=\frac{2x}{Z},\qquad P_-=\frac{x^2u}{Z},\qquad Z=1+2x+x^2u .$$

Put the Fermi level at $E_1$ and see what happens to your half and half.

**Q:** Then $x=1$, and the weights are 1, 2 and $u$. At 300 K, $kT=25.85$ meV, so $u$ is tiny. One third of the bonds are positive and two thirds are neutral. The negative fraction is about $2\times10^{-10}$. So where are the positive and neutral populations equal?

**A:** Set their weights equal and take the logarithm:

$$2x=1\;\Rightarrow\;\frac{\mu-E_1}{kT}=-\ln 2\;\Rightarrow\;\mu_{+/0}=E_1-kT\ln 2 .$$

For the neutral and negative states, divide both weights by $x$, which is never zero:

$$2x=x^2u\;\Rightarrow\;xu=2\;\Rightarrow\;\frac{\mu-E_1-U}{kT}=\ln 2\;\Rightarrow\;\mu_{0/-}=E_1+U+kT\ln 2 .$$

The first crossing moves down and the second moves up. Their separation is

$$\mu_{0/-}-\mu_{+/0}=U+2kT\ln 2 .$$

At 300 K each shift is $25.85\times0.693=17.9$ meV, so the crossings lie at 0.282 eV and 0.868 eV. They are 0.586 eV apart, which is 36 meV more than $U$.

**Q:** Why do they move in opposite directions? If spin favours something, I would expect both to move the same way.

**A:** Spin favours the neutral state, since that is the one with two versions. The neutral state lies above the first crossing in Fermi level and below the second, so its range grows at both ends. The crossing between positive and negative does not move. There $x^2u=1$, which gives $2(\mu-E_1)=U$, or $\mu=E_1+U/2=0.575$ eV. Neither of those two states has a spin degeneracy. At that Fermi level nearly all bonds are neutral, so this third crossing is not a visible change of charge when $U$ is positive and large compared with $kT$.

**Q:** The counting is clear, but I think in terms of electrons hopping in and out. If the reservoir state at energy $E_1$ is half full, capture and emission should balance.

**A:** They balance for each spin separately. The level lies in the gap, so the bands have no state at $E_1$, and an electron must exchange energy with its surroundings to hop. In equilibrium the ratio of capture to emission for one spin is still $f/(1-f)$, where $f$ is the Fermi function at $E_1$. We can therefore write the rate at which an empty bond captures an electron of spin $s$ as $\Gamma_s f$, and the rate at which a bond holding that electron loses it as $\Gamma_s(1-f)$. The prefactor $\Gamma_s$ may itself depend on the Fermi level. Balance between the empty state, with probability $p_{\rm e}$, and the state with spin $s$, with probability $p_s$, requires

$$p_s\,\Gamma_s(1-f)=p_{\rm e}\,\Gamma_s f\;\Rightarrow\;\frac{p_s}{p_{\rm e}}=\frac{f}{1-f}=x .$$

The last equality follows from $f=1/(1+e^{(E_1-\mu)/kT})=x/(1+x)$. At $f=1/2$ each spin state is as likely as the empty state, so the neutral charge state is twice as likely. An empty bond has two ways to gain an electron, while a neutral bond has one way to lose the electron it holds.

**Q:** And for the second electron?

**A:** The count is reversed. A neutral bond can accept an electron of the opposite spin, which is one way in. A doubly occupied bond can lose either electron, which is two ways out. The same balance at energy $E_1+U$ gives $p_{\rm double}/p_s=xu$, whichever spin $s$ we start from. Then $p_{\rm double}=x^2u\,p_{\rm e}$ along both paths, so all the balances hold together.

**Q:** The rates $\Gamma_s$ cancelled. Does that survive if one spin couples more weakly to the bands?

**A:** Yes, as long as both rates are nonzero and both spins see the same Fermi level. I tested it by solving the four-state rate equations numerically with relative rates 1 and 0.3 for the two spins. The crossings came out at 0.2821 eV and 0.8679 eV, the values from the weights. The rates decide how long equilibrium takes, not where it lies.

**Q:** Here is another objection. Some people define a charge transition level as the Fermi level at which two charge states are equally likely. By that definition the crossing is at the level.

**A:** That is a legitimate definition, and it turns our disagreement into one about words. The level is then a free-energy difference, and it depends on temperature. To see this, give each charge state a free energy $F=E-TS$. The empty bond has $F_+=0$. The neutral bond has entropy $S_0=k\ln2$, so $F_0=E_1-kT\ln2$. Equal populations require

$$F_0-\mu=F_+\;\Rightarrow\;\mu_{+/0}=F_0-F_+=E_1-kT\ln2 .$$

With $E_1$ held fixed, the slope is

$$\frac{d\mu_{+/0}}{dT}=-S_0=-k\ln2=-0.0597\ \text{meV/K}.$$

The mistake is to take an energy difference and use it as if it were this free-energy difference. The two agree at zero temperature. At 400 K, a plausible temperature of use for a device, each shift has grown to 23.9 meV and the separation exceeds $U$ by 48 meV.

**Q:** How can I be sure that spin degeneracy is the cause, and not some effect of $U$?

**A:** Remove each in turn. First split the two spin states by an energy $d$, so that they lie at $E_1\pm d/2$. The weight of the neutral state becomes

$$x\left(e^{d/2kT}+e^{-d/2kT}\right)=2x\cosh\frac{d}{2kT},$$

and the doubly occupied state is unchanged, because the two spin energies cancel. The condition $2x\cosh(d/2kT)=1$ gives

$$\mu_{+/0}=E_1-kT\ln\!\left(2\cosh\frac{d}{2kT}\right).$$

Now take the larger exponential out of the bracket, using $2\cosh a=e^{a}(1+e^{-2a})$ with $a=d/2kT$:

$$\mu_{+/0}=E_1-\frac d2-kT\ln\!\left(1+e^{-d/kT}\right).$$

The lowest energy for adding the first electron is now $E_1-d/2$. The last term is the remaining shift from it. It equals $-kT\ln 2$ at $d=0$ and vanishes when $d\gg kT$. The upper crossing follows from $2\cosh(d/2kT)=xu$ and is the mirror image:

$$\mu_{0/-}=E_1+U+\frac d2+kT\ln\!\left(1+e^{-d/kT}\right).$$

With an artificial splitting of 0.40 eV at 300 K, diagonalizing the many-electron Hamiltonian left shifts of about $5\times10^{-6}$ meV. With the degeneracy gone, the entropy shift is gone too.

**Q:** A real magnet would not do that.

**A:** No. A field of 0.35 T, typical of a spin-resonance magnet, splits the spins by 0.04 meV. That is far below $kT$, and it changes the crossing by about $8\times10^{-6}$ meV. The zero-field formula is safe there.

**Q:** And removing $U$?

**A:** With $U=0$ the electrons are independent, and the Fermi function applies to each spin. The populations are products:

$$P_+=(1-f)^2,\qquad P_0=2f(1-f),\qquad P_-=f^2 .$$

The mean number of electrons is $2f(1-f)+2f^2=2f$. At $\mu=E_1$ it is one, half of the maximum, which is what your intuition expects. But the positive and neutral populations are equal when

$$(1-f)^2=2f(1-f)\;\Rightarrow\;1-f=2f\;\Rightarrow\;f=\tfrac13 ,$$

and the neutral and negative ones when $2(1-f)=f$, or $f=2/3$. Since $x=f/(1-f)$, these points are $x=1/2$ and $x=2$, which are $2kT\ln2$ apart. The Fermi function was right about the mean occupation of each spin state. It did not give the share of bonds in a given charge state.

**Q:** With my large $U$, could I still use some kind of Fermi function?

**A:** Yes, with a degeneracy factor. Near the lower crossing the negative state is negligible, and

$$P_+\simeq\frac{1}{1+2e^{(\mu-E_1)/kT}} .$$

Near the upper crossing the positive state is negligible. Dividing numerator and denominator of $P_-$ by $x^2u$ gives

$$P_-\simeq\frac{1}{1+2/(xu)}=\frac{1}{1+2e^{(E_1+U-\mu)/kT}} .$$

Both formulas give one third when the Fermi level is at the corresponding energy level.

**Q:** Some defects are said to have negative $U$, so that the neutral state is never favoured. Does the factor of two matter there?

**A:** It moves the boundary. The neutral state is the most populated one if $2x>1$ and $2x>x^2u$, that is, if

$$\frac12<x<\frac2u .$$

Such a range exists if $2/u>1/2$, or $u<4$. Since $u=e^{-U/kT}$, this means

$$U>-kT\ln4=-2kT\ln2 ,$$

which is $-36$ meV at 300 K. For a slightly negative $U$, therefore, the neutral state still wins in a narrow window, although its energy is not the lowest at any Fermi level. At the boundary, $u=4$ and $x=1/2$, so the three weights are all 1 and each charge state holds one third of the bonds. Below it, the most populated state changes directly from positive to negative at $\mu=E_1+U/2$.

**Q:** Back to my interface. I have $10^{12}$ bonds per cm² under a 5 nm oxide. How wrong is my charge?

**A:** Take the Fermi level at $E_1$. You would count $0.500\times10^{12}$ positive bonds per cm², while the model with sharp levels gives $0.333\times10^{12}$. You overestimate by $1.67\times10^{11}$ cm$^{-2}$. The oxide capacitance, with relative permittivity 3.9, is 0.691 µF/cm², so the error in voltage is

$$\Delta V=\frac{e\,\Delta N}{C_{\rm ox}}=\frac{(1.60\times10^{-19}\ \text{C})(1.67\times10^{11}\ \text{cm}^{-2})}{0.691\times10^{-6}\ \text{F/cm}^2}\simeq 39\ \text{mV}.$$

This compares the two countings at a fixed Fermi level at the interface, and so at fixed charge in the silicon. Extra positive interface charge must then be balanced by less positive charge on the gate. Your rule thus predicts a gate voltage that is too low by 39 mV.

**Q:** Could I see the 18 meV shift by measuring where the charge changes?

**A:** Not from one curve alone. The curve $P_+=1/(1+2x)$ has the same shape as that of a level without spin placed at the crossing. It gives you the crossing but not $E_1$, so you need $E_1$ from another source to see the shift. The change is also gradual, even for identical bonds: the positive fraction is 0.9 at $2x=1/9$ and 0.1 at $2x=9$. The width between them is $kT\ln81=114$ meV. An amorphous oxide also gives each bond slightly different surroundings. If the levels have a Gaussian spread with a standard deviation of 80 meV, at fixed $U$, the width becomes 237 meV.

**Q:** Does the spread also move the crossing?

**A:** Not noticeably, if it is symmetric. With the negative state neglected,

$$P_+-P_0=\frac{1-2x}{1+2x}=-\tanh\frac{\mu-\mu_{+/0}}{2kT},$$

because $2x=e^{(\mu-\mu_{+/0})/kT}$. This is an odd function of the distance from the crossing, so a symmetric spread averages it to zero at the mean crossing. The numerical average, with the negative state included, also gives 0.2821 eV. A skewed distribution would in general move it. What the spread does change is your charge error. At the mean $E_1$, the positive fraction rises from 0.333 to 0.423, and the error falls to $0.077\times10^{12}$ cm$^{-2}$, or 18 mV.

**Q:** How close is all this to a real interface?

**A:** The parameters are rough values for silicon dangling bonds at the Si/SiO₂ interface: one level in the lower part of a 1.12 eV gap, one in the upper part, and a $U$ of about half an electronvolt. A density of $10^{12}$ cm$^{-2}$ suits an interface without hydrogen passivation. After good passivation, $10^{10}$ cm$^{-2}$ is a more suitable order of magnitude, and the voltage errors shrink a hundredfold, to below 1 mV. One assumption that real interfaces break is that of identical levels. With the assumed 80 meV spread and the Fermi level at the mean $E_1$, this takes the voltage error at the higher density from 39 to 18 mV while leaving the crossing in place. Well away from the crossing, the spread increases the size of the error instead, because some bonds there are still changing charge. If your rule is applied to one sharp level, the error also changes sign well above the crossing.

**Q:** What else could hide or imitate the spin shift?

**A:** Vibrations can, because they carry entropy too. Let $Z_0$ and $Z_+$ be the vibrational partition functions of the neutral and positive states, with zero-point energies included in $E_1$. Equal populations now require $2xZ_0=Z_+$, so

$$\mu_{+/0}=E_1-kT\ln2-kT\ln\frac{Z_0}{Z_+}.$$

A harmonic mode of quantum $\hbar\omega$ contributes a factor $1/(1-e^{-\hbar\omega/kT})$. As an illustration, suppose three modes of 40 meV soften to 36 meV in the neutral state. The extra shift is

$$-3kT\ln\frac{1-e^{-40/25.85}}{1-e^{-36/25.85}}\simeq-3.6\ \text{meV}.$$

That is a fifth of the spin shift. Stiffer modes in the neutral state would reverse its sign.

**Q:** And the charges of the other bonds?

**A:** At a density $n=10^{12}$ cm$^{-2}$ the spacing $1/\sqrt n$ is 10 nm. If the bonds are placed at random, the nearest one is on average half as far away. A charge at 10 nm, with the mean permittivity of silicon and oxide, 7.8, gives a potential energy of 18.5 meV, as large as the spin shift. Screening by the gate and by mobile carriers is left out, so this is an upper estimate for one neighbour at that distance; a gate 5 nm away roughly halves it. It is not a bound on the total effect. Many charged neighbours act at once and some lie much closer, so at this density they spread the levels by tens of meV and can shift the crossing as well. At $10^{10}$ cm$^{-2}$ the spacing is 100 nm and the energy is 1.8 meV.

**Q:** Then I could vary the temperature and look for the slope $-k\ln2$.

**A:** You would need to know how the energies themselves move. Between 300 and 400 K the spin term lowers the first crossing by a further 6 meV. Over the same range the silicon gap shrinks by about 25 meV if we keep the room-temperature slope of $-0.25$ meV/K, and by a few meV more in fact, because the slope steepens with temperature. How much of that change the defect level follows is a separate question, which this model does not answer.

**Q:** Is equilibrium itself a safe assumption?

**A:** For the lower level at 300 K and in a slow measurement, yes, provided holes are supplied in equilibrium at the interface, as on a p-type substrate or from p-type contacts. Where holes are minority carriers that must be generated, the response is much slower than the estimate below. Take a rough capture cross-section $\sigma=10^{-15}$ cm², a thermal velocity $v=10^7$ cm/s and a valence-band density of states $N_v=2\times10^{19}$ cm$^{-3}$. Apart from a degeneracy factor of order one, the time to emit a hole is

$$\tau\simeq\frac{e^{E_1/kT}}{\sigma vN_v}\simeq5\times10^{-7}\ \text{s}.$$

The corresponding lifetime broadening, $\hbar/\tau\simeq10^{-6}$ meV, is negligible. If the gate voltage changes faster than $\tau$, or if the sample is so cold that $\tau$ exceeds the time of the measurement, the populations depend on their history and the crossing formulas no longer apply.

**Q:** So with the Fermi level at 0.30 eV, I should enter one third positive for identical bonds, and about 0.42 if I accept the 80 meV spread.

**A:** Yes, at 300 K and with those parameters, as long as the bonds do not interact. That is a fair assumption near $10^{10}$ cm$^{-2}$. At $10^{12}$ cm$^{-2}$ the Coulomb potentials of randomly placed charged bonds broaden even identical levels and move the crossing by an amount comparable with the spin shift, so these fractions are not predictions for that density. If your 0.30 eV was instead obtained as the point of equal populations, it already contains the spin entropy, and you must not subtract $kT\ln2$ again. The numerical output lists the crossings at 300 K and 400 K, and these fractions at 300 K only.

## Computed results

```
Input levels E1, E1+U: 0.30, 0.85 eV; U = 0.55 eV
Input gap: 1.12 eV; upper level below Ec: 0.27 eV
T = 300 K: kT = 25.85 meV
  crossing +/0: 0.2821 eV; shift -17.92 meV
  crossing 0/-: 0.8679 eV; shift 17.92 meV
  separation: 0.5858 eV; excess over U 35.84 meV
T = 400 K: kT = 34.47 meV
  crossing +/0: 0.2761 eV; shift -23.89 meV
  crossing 0/-: 0.8739 eV; shift 23.89 meV
  separation: 0.5978 eV; excess over U 47.78 meV
Crossing +/-, 300 K: 0.5750 eV
Fractions D+, D0, D- at mu = E1: 0.3333, 0.6667, 1.9e-10
Fractions D+, D0, D- at mu = E1+U: 1.9e-10, 0.6667, 0.3333
Rate-equation crossings: 0.2821, 0.8679 eV
Slope of +/0 crossing: -0.0597 meV/K
Entropy of D0: 0.6931 k
Spin splitting 0.40 eV: remaining shifts -4.9e-06, 4.9e-06 meV
U = 0: separation 35.84 meV; Fermi function at +/0 crossing 0.3333
Critical negative U, 300 K: -35.84 meV
Input bond density: 1.0e+12 cm^-2; oxide 5.0 nm
Input permittivities Si, SiO2: 11.7, 3.9
Oxide capacitance: 0.691 uF/cm2
Charge error at mu = E1, sharp level: 1.67e+11 cm^-2
  as oxide voltage: 38.7 mV
Input level spread (standard deviation): 80 meV
Spread levels: crossing +/0 at 0.2821 eV
10-90 % width, sharp and spread: 114, 237 meV
Spread levels: D+ fraction at mu = mean E1: 0.4228
Charge error, spread levels: 7.72e+10 cm^-2
  as oxide voltage: 17.9 mV
Input vibrations: 3 modes of 40 meV, 10 % softer in D0
  extra shift of +/0 crossing: -3.59 meV
Charged neighbour at 10 nm: 18.5 meV
Passivated, 1e+10 cm^-2, 100 nm: 1.8 meV
Input gap slope: -0.25 meV/K
Gap change, 300 to 400 K: -25 meV
Magnet 0.35 T: spin splitting 0.0405 meV; extra shift 7.9e-06 meV
Input capture: 1e-15 cm2, 1e+07 cm/s, 2e+19 cm^-3
Hole emission time: 5.5e-07 s; broadening 1.2e-06 meV
```
